# Why Random Recombination Costs a Photoconductor a Factor √2 in Detectivity

## The fact to be explained

Two infrared detectors of equal area and equal quantum efficiency view the same 300 K background. One is a photodiode, the other a photoconductor with gain. Calculated from ideal models, the photoconductor gives 227.0 A/W and the diode 5.646 A/W, so the photoconductor responds 40.2 times more strongly. Its noise, however, is 94.28 pA/√Hz against 1.658 pA/√Hz, which is 56.9 times more. Amplification by 40.2 alone would have left the signal-to-noise ratio unchanged. The remaining factor, $56.86/40.20=1.41$, is the subject of these notes.

The comparison holds fixed the area $A$, the quantum efficiency $\eta$, the signal photon energy $h\nu$ and the background photon flux $\Phi$ (photons per area and time). Here $\eta$ is the fraction of incident photons that yield a counted carrier: a collected one in the diode, a conducting electron–hole pair in the photoconductor. Noise spectra $S$ are one-sided, in A²/Hz. At first the background is the sole source of noise, and photons are absorbed independently of one another.

## Contribution 1: random arrivals

Carriers are generated at the mean rate

$$g=\eta\Phi A .$$

Let each carrier send a charge $Q$ through the external circuit, with $Q$ possibly differing from carrier to carrier. Count the charge in a window of duration $W$, long compared with any single pulse. The number $n$ of carriers is Poisson distributed, so its mean and variance both equal $gW$. The variance of the total charge has two parts, one from the spread of individual charges and one from the spread of $n$:

$$\mathrm{Var}\Big(\sum_{j=1}^{n}Q_j\Big)=gW\,\mathrm{Var}(Q)+gW\langle Q\rangle^2=gW\langle Q^2\rangle .$$

Division by $W^2$ gives the variance of the window-averaged current, $g\langle Q^2\rangle/W$. Averaging over $W$ passes a noise bandwidth

$$\int_0^\infty\left(\frac{\sin \pi fW}{\pi fW}\right)^2df=\frac{1}{2W},$$

so the same variance is $S(0)/(2W)$. Equating the two,

$$S(0)=2g\langle Q^2\rangle=2g\langle Q\rangle^2F,\qquad F=\frac{\langle Q^2\rangle}{\langle Q\rangle^2}=1+\frac{\mathrm{Var}(Q)}{\langle Q\rangle^2}.$$

The 1 in $F$ is the noise of random arrivals, which both detectors share. The second term is the noise of unequal charges.

In the diode, held at zero or reverse bias, a collected carrier crosses the junction once and delivers $Q=q$. (At open circuit a forward current equal to the photocurrent adds its own shot noise, the noise power doubles, and the advantage derived below disappears.) Hence $F=1$, the mean current is $I=qg$, and

$$S_{\rm diode}=2q^2g=2qI .$$

Carriers in a diode may also recombine at random before they reach the junction. Suppose photons are absorbed at rate $g_a$ and each carrier survives to collection with probability $p$. Then $Q$ is $q$ or 0, $\langle Q^2\rangle=pq^2$, and $S=2g_apq^2$. The current is $I=g_apq$, so again $S=2qI$. This recombination lowers the count, and the loss is already included in $\eta$. It does not make the counted carriers unequal.

## Contribution 2: random lives

In the photoconductor, a pair carries current for as long as it lives. With electron and hole mobilities $\mu_e,\mu_h$, field $E$ and contact spacing $L$, one pair drives the external current $q(\mu_e+\mu_h)E/L$. An electron that leaves at one ohmic contact is replaced at the other, so the pulse continues until recombination. A life $T$ with mean $\tau$ therefore delivers

$$Q=\frac{q(\mu_e+\mu_h)E}{L}\,T=qG\,\frac{T}{\tau},\qquad G=\frac{\tau(\mu_e+\mu_h)E}{L}.$$

The gain $G$ is the mean charge per carrier in units of $q$. The actual charge is proportional to the actual life.

If recombination is a single random step with constant probability $1/\tau$ per unit time, whatever the carrier's age, lives are distributed as $e^{-T/\tau}/\tau$. Integrating by parts once,

$$\langle T^2\rangle=\int_0^\infty \frac{T^2}{\tau}e^{-T/\tau}dT=2\int_0^\infty T e^{-T/\tau}dT=2\tau^2 ,$$

so $\mathrm{Var}(T)=2\tau^2-\tau^2=\tau^2$ and $F=2$. With $I=qGg$,

$$S_{\rm pc}=2g(qG)^2\cdot 2=4q^2G^2g=4qGI .$$

Half of this power, $2g(qG)^2$, is the arrival noise seen through the gain. The other half comes from the spread of lives.

Gain itself is not the cause. If every carrier lived exactly $\tau$, the gain would be the same, yet $F$ would be 1. An intermediate case shows the same thing: if a carrier conducts through $k$ successive random stages of mean duration $\tau/k$, the variances add to $k(\tau/k)^2=\tau^2/k$, and $F=1+1/k$. At frequencies well below $1/\tau$, the penalty follows the variance of the life at fixed mean.

A simulation of random pulse trains separates the contributions. It used 20,000 windows of length $100\tau$, with two arrivals per $\tau$ on average, and took $F$ from the variance of the charge per window. Exponential lives gave $F=1.96$, equal lives 1.00, and diode-like unit charges 1.01. The sampling error of a variance from 20,000 windows is $\sqrt{2/20000}=1\%$. For exponential lives, pulses cut by the window edges lower the result by about another 1%.

## From noise to detectivity

The noise-equivalent power NEP is the signal power whose current equals the rms noise in bandwidth $\Delta f$. With responsivity $R=\eta qG/h\nu$ (and $G=1$ for the diode), $\mathrm{NEP}=\sqrt{S\Delta f}/R$. The detectivity is

$$D^*=\frac{\sqrt{A\,\Delta f}}{\mathrm{NEP}}=\frac{R\sqrt A}{\sqrt S}
=\frac{\eta qG\sqrt A}{h\nu\; qG\sqrt{2F\,\eta\Phi A}}
=\frac{1}{h\nu}\sqrt{\frac{\eta}{2F\Phi}} .$$

Gain and area cancel, and $F$ remains:

$$D^*_{\rm diode}=\frac1{h\nu}\sqrt{\frac{\eta}{2\Phi}},\qquad
D^*_{\rm pc}=\frac1{h\nu}\sqrt{\frac{\eta}{4\Phi}},\qquad
\frac{D^*_{\rm diode}}{D^*_{\rm pc}}=\sqrt2 .$$

Since the signal-to-noise ratio grows as $\sqrt W$, the photoconductor needs twice the averaging time to match the diode at equal signal power.

## Does a faster measurement avoid the penalty?

One might hope that at angular frequencies $\omega\gg1/\tau$ the recombination noise dies away and the arrival noise remains. The pulse transform shows otherwise. A rectangular pulse of height $qG/\tau$ and duration $T$ has the transform

$$\tilde\imath(\omega)=\frac{qG}{\tau}\,\frac{1-e^{-i\omega T}}{i\omega}.$$

For exponential lives $\langle e^{-i\omega T}\rangle=1/(1+i\omega\tau)$. The response to a modulated generation rate is set by the mean pulse:

$$\langle\tilde\imath\rangle=\frac{qG}{i\omega\tau}\left(1-\frac1{1+i\omega\tau}\right)=\frac{qG}{1+i\omega\tau}.$$

Independent pulses add in power, so the noise is $2g\langle|\tilde\imath|^2\rangle$, with

$$\langle|\tilde\imath|^2\rangle=\frac{q^2G^2}{\omega^2\tau^2}\left(2-\frac{2}{1+\omega^2\tau^2}\right)=\frac{2q^2G^2}{1+\omega^2\tau^2}.$$

Signal power and noise power carry the same roll-off, and $\langle|\tilde\imath|^2\rangle/|\langle\tilde\imath\rangle|^2=2$ at every frequency in this model. In practice, at high enough frequency the rolled-off noise sinks below Johnson and amplifier noise, and the detector is then no longer background-limited.

## The same factor from a balance of rates

As long as one number $N$ describes the carriers and each recombination is a single step, the factor does not depend on a constant lifetime. A path through a trap, with the pair conducting in both stages, needs two variables and can give less, as the result $F=1+1/k$ above shows. Let the number of carriers $N$ obey

$$\frac{dN}{dt}=g-r(N)+\xi_g-\xi_r ,$$

where $r(N)$ is the recombination rate. Generation and recombination are separate streams of random single events, so their noise terms $\xi_g$ and $\xi_r$ have spectral densities $2g$ and $2r$. For small fluctuations about the steady state, with $r'=dr/dN$ and a small generation signal $\delta g$,

$$\delta N(\omega)=\frac{\delta g+\xi_g-\xi_r}{i\omega+r'} .$$

Signal and noise share one denominator. Referred to the input, the noise is $2g+2r$, and the steady state requires $r=g$, so the total is $4g$. The diode has the first term alone, $2g$.

The linearisation needs a large $N$. As a test with modest numbers, take $r\propto N^2$ and about 100 carriers. Solving the equations for the probabilities of each carrier number, with a matrix truncated at 260 carriers, gives an input noise of $4.005g$, $4.004g$ and $4.000g$ at $\omega/r'=0.1$, 1 and 10. The example below has $5.4\times10^7$ background carriers.

## Numbers for the example

The parameters are rough typical values for long-wave HgCdTe at 77 K: cutoff and signal wavelength 10 µm, area 250 µm × 250 µm, thickness 10 µm, $\eta=0.70$, $\tau=1$ µs, $\mu_e=10^5$ and $\mu_h=500$ cm²/Vs, doping $5\times10^{14}$ cm⁻³ (n-type) and field 10 V/cm.

The background fills a cone of half-angle $\theta=30°$. Integrating Planck's photon radiance over the cone and numerically from 1 µm to the cutoff $\lambda_c$ gives

$$\Phi=\sin^2\theta\int_{1\,\mu{\rm m}}^{\lambda_c}\frac{2\pi c}{\lambda^4}\,\frac{d\lambda}{e^{hc/\lambda k_BT_{\rm bg}}-1}=1.224\times10^{17}\ {\rm cm^{-2}s^{-1}},$$

with $T_{\rm bg}=300$ K. Then:

- $g=0.70\times1.224\times10^{17}\times6.25\times10^{-4}=5.36\times10^{13}$ s⁻¹.
- $G=10^{-6}\times100500\times10/0.025=40.2$.
- The background currents are $qg=8.58$ µA in the diode and $qGg=345$ µA in the photoconductor.
- With $h\nu=1.986\times10^{-20}$ J, $D^*_{\rm diode}=8.51\times10^{10}$ and $D^*_{\rm pc}=6.02\times10^{10}$ cm√Hz/W.

The photoconductor also carries a larger steady current from its doping electrons. In this model that current adds no recombination noise, because the donors stay ionised and charge neutrality fixes the number of these electrons. They contribute thermal (Johnson) noise, which is weighed below.

## Contribution 3: carriers lost at the contacts

In n-type material a pair's contribution also ends when the hole reaches a contact. The hole drifts at $v=\mu_hE$ and needs $t_h=L/v=5$ µs to cross the full length, only five times $\tau$.

Consider drift alone, with holes starting uniformly along the length. The chance of surviving to time $t$ is

$$P(t)=e^{-t/\tau}\left(1-\frac{t}{t_h}\right),\quad 0<t<t_h,$$

with $\langle T\rangle=\int P\,dt$ and $\langle T^2\rangle=2\int tP\,dt$. Two limits follow:

- For $t_h\gg\tau$, recombination decides and $F=2$.
- For $t_h\ll\tau$, lives are uniform between 0 and $t_h$. Then $\langle T\rangle=t_h/2$, $\langle T^2\rangle=t_h^2/3$ and $F=4/3$, and the diode's advantage shrinks to $\sqrt{4/3}=1.15$. This limit requires a field strong enough for drift to outrun diffusion; shortening the element at a fixed field does not lead to it.

The simulation with uniform lives gave 1.37. Window edges lower the derived $4/3$ by 0.5% to 1.327, so this run lies about 3 sampling errors high; repeated runs scatter between 1.30 and 1.34.

For the example, drift alone gives $F=1.90$. Holes also diffuse, with $D=\mu_hk_BT/q$ at the detector temperature $T=77$ K and a diffusion length $\sqrt{D\tau}=18$ µm. Let $m_1(x)$ and $m_2(x)$ be the mean and mean square life of a hole starting at $x$. They vanish at both contacts and obey

$$Dm_1''+vm_1'-\frac{m_1}{\tau}=-1,\qquad Dm_2''+vm_2'-\frac{m_2}{\tau}=-2m_1 .$$

A finite-difference solution, averaged over $x$, gives a mean life of $0.755\tau$ and $F=1.98$. The detectivity ratio is then $\sqrt{1.98}=1.41$.

So the contacts remove a quarter of the gain and yet leave the ratio almost unchanged. Drift cuts off the longest lives, which lowers $F$. Diffusion raises it again, probably because it adds very short lives near the contacts: if a fraction $\phi$ of carriers is lost at once, both moments are multiplied by $1-\phi$, and $F$ is therefore multiplied by $1/(1-\phi)$. Here diffusion lowers the mean life from $0.801\tau$ to $0.755\tau$, so $\phi\approx0.057$ and the rule gives 2.01. This overshoots 1.98, because diffusion also shortens some of the long lives. The near-cancellation belongs to these parameters and is not a general rule.

## Weighing the remaining contributions

The first three figures are noise powers relative to the ideal photoconductor noise $4qGI$. A small added power lowers $D^*$ by half its percentage.

- **1/f noise: 5.0%** at 20 kHz, if it equals the ideal noise at a corner frequency of 1 kHz. The corner is a rough assumption and varies between devices.
- **Amplifier noise: 0.99%**, for 1 nV/√Hz across the 106.6 Ω element.
- **Johnson noise: 0.45%**, from $4k_BT/(106.6\ \Omega)$.

With contact losses, the photoconductor's own noise power falls to $0.755^2\times1.98/2=0.56$ of its ideal value. If the added noises themselves are taken as unchanged, their shares rise by the factor $1/0.56=1.8$: amplifier and Johnson noise together from 1.4% to about 2.6%, and 1/f noise from 5.0% to about 9%.

Thermal generation is roughly 0.07% of background generation. This estimate uses parabolic bands with rough masses of 0.01 and 0.5 electron masses and non-degenerate statistics; a non-parabolic conduction band raises it to about 0.08%. The electron density is 0.18 of the effective band density, so degeneracy is mild.

Background photons are also slightly bunched. A thermal mode with mean occupation $\bar n$ has photon variance $\bar n+\bar n^2$. Detection with probability $\eta$ gives the count variance $\eta^2(\bar n+\bar n^2)+\eta(1-\eta)\bar n=\eta\bar n(1+\eta\bar n)$. Averaged over the absorbed spectrum, this adds 0.24% to the diode noise. It adds 0.12% to the photoconductor noise, because only the arrival half is affected.

The diode has Johnson noise of its own: 0.32% of its shot noise for a rough zero-bias resistance–area product of 300 Ω cm².

## The real case

These values describe one element 250 µm long. At the same field, a shorter element brings stronger contact losses, so its $F$ must be recalculated. For a length of 25 µm, the equations with drift and diffusion give $F=2.23$, and the diode's advantage grows to 1.49. Of the idealisations weighed here, the loss-free contact fails most clearly: contact losses take about 25% of the gain, but change the detectivity ratio by less than 1%. The largest of the added noises weighed here is 1/f noise. At 20 kHz and with the assumed corner, it lowers the photoconductor's $D^*$ by about 2.5% without contact losses and about 4% with them, and by more at lower frequencies.

Two further limits are less well covered. Background carriers amount to 17% of the doping, so using the hole's own mobility and diffusion constant in the contact calculation is an approximation. Replacing them by the ambipolar values (those of electrons and holes moving together) at the mean carrier density changes the mean life in the 250 µm element from $0.755\tau$ to about $0.77\tau$, and $F$ from 1.98 to about 2.01. This substitution does not fix the direction of the correction. Solving the coupled electron and hole equations at fixed bias voltage, with the field adjusting to the carrier profile, gives a gain of about 0.74 of the ideal value and $F\approx1.965$. With a constant lifetime the detectivity ratio stays within 1% of $\sqrt2$ in both estimates. If recombination grows as $pn^2$ with the hole and electron densities $p$ and $n$, as in Auger recombination, $F$ falls to about 1.93 and the ratio lies 1.7% below $\sqrt2$. The bias also dissipates 0.94 W/cm², and the resulting temperature rise depends on the mounting, which is not modelled.
